# Choosing finite-difference steps when energies carry noise: verification in Python

```python
"""
Optimal finite-difference steps for energies with noise |delta| <= eps.
Results under test (E3, E4 = third and fourth derivatives of the energy):
  central gradient:   h = (3 eps/|E3|)^(1/3),  error = 3^(2/3)/2 |E3|^(1/3) eps^(2/3)
  second difference:  h = (48 eps/|E4|)^(1/4), error = 2 sqrt(eps |E4|/3)
System: CH4, RHF/6-31G*, breathing coordinate r (all C-H lengths equal), in bohr.
Energies are in hartree. The noise of the example is rounding to six decimals.
"""
from itertools import product
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, lib, hessian

lib.num_threads(1)
DIRECTIONS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
guess = {"dm": None}


def run_scf(r):
    atoms = [["C", (0.0, 0.0, 0.0)]] + [["H", tuple(r * d)] for d in DIRECTIONS]
    mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.kernel(dm0=guess["dm"])
    assert mf.converged
    if guess["dm"] is None:
        guess["dm"] = np.array(mf.make_rdm1())
    return mf


def energy(r):
    return run_scf(r).e_tot


def analytic_slope(r):
    gradient = run_scf(r).nuc_grad_method().kernel()
    return float(np.sum(gradient[1:] * DIRECTIONS))


# Smooth reference curve from tightly converged energies
e_ref = energy(2.05)
curve = Chebyshev.interpolate(
    lambda rs: np.array([energy(r) - e_ref for r in rs]), 14, domain=[1.55, 2.55])
d1, d2, d3, d4 = [curve.deriv(n) for n in (1, 2, 3, 4)]
r0 = brentq(d1, 1.9, 2.2)
k_ref, E3, E4 = d2(r0), d3(r0), d4(r0)

# The curve is checked against direct energies and analytic gradients
for r in (1.83, 2.21):
    assert abs(energy(r) - e_ref - curve(r)) < 1e-8
H = 0.05
slopes = [analytic_slope(r0 + j * H) for j in (-2, -1, 0, 1, 2)]
for j, slope in zip((-2, -1, 0, 1, 2), slopes):
    assert abs(slope - d1(r0 + j * H)) < 2e-6
assert abs((slopes[3] - 2 * slopes[2] + slopes[1]) / H**2 / E3 - 1) < 0.03
third_of_slope = (slopes[4] - 2 * slopes[3] + 2 * slopes[1] - slopes[0]) / (2 * H**3)
assert abs(third_of_slope / E4 - 1) < 0.03

# Breathing motion as an exact normal mode of the analytic Hessian
m_e = const.m_e
m_H = (const.m_p + m_e) / m_e
m_C = 12 * const.atomic_mass / m_e
hess = hessian.rhf.Hessian(run_scf(r0)).kernel().transpose(0, 2, 1, 3).reshape(15, 15)
masses = np.repeat([m_C, m_H, m_H, m_H, m_H], 3)
mode = np.concatenate([np.zeros(3), DIRECTIONS.ravel()]) / 2
weighted = hess / np.sqrt(np.outer(masses, masses))
omega2 = k_ref / (4 * m_H)
assert np.linalg.norm(weighted @ mode - omega2 * mode) < 1e-3 * omega2
to_cm = const.value("hartree-inverse meter relationship") / 100


def wavenumber(k):
    return np.sqrt(k / (4 * m_H)) * to_cm


# Stencils: offsets, weights, power of h in the denominator
GRAD = ((-1, 1), (-0.5, 0.5), 1)
SECOND = ((-1, 0, 1), (1.0, -2.0, 1.0), 2)


def difference(f, x, h, stencil):
    offsets, weights, power = stencil
    return sum(w * f(x + o * h) for o, w in zip(offsets, weights)) / h**power


def worst_error(f, exact, h, stencil, noise):
    """Largest error over all sign patterns of the noise, by enumeration."""
    _, weights, power = stencil
    clean = difference(f, r0, h, stencil)
    return max(abs(clean + noise * np.dot(signs, weights) / h**power - exact)
               for signs in product((-1, 1), repeat=len(weights)))


def numerical_optimum(f, exact, stencil, noise):
    res = minimize_scalar(lambda t: worst_error(f, exact, np.exp(t), stencil, noise),
                          bounds=(np.log(3e-4), np.log(0.4)), method="bounded",
                          options={"xatol": 1e-7})
    return np.exp(res.x), res.fun


def grad_rule(noise, third):
    return ((3 * noise / abs(third))**(1 / 3),
            3**(2 / 3) / 2 * abs(third)**(1 / 3) * noise**(2 / 3))


def second_rule(noise, fourth):
    return (48 * noise / abs(fourth))**0.25, 2 * np.sqrt(noise * abs(fourth) / 3)


# Truncation errors without noise
for h in (0.02, 0.04):
    assert abs((difference(curve, r0, h, GRAD) - d1(r0)) / (h**2 * E3 / 6) - 1) < 0.02
    assert abs((difference(curve, r0, h, SECOND) - k_ref) / (h**2 * E4 / 12) - 1) < 0.02

# Numerical optima against the rules, and their scaling with the noise
noise_list = np.array([1e-8, 1e-7, 1e-6])
opt_g = np.array([numerical_optimum(curve, d1(r0), GRAD, e) for e in noise_list])
opt_s = np.array([numerical_optimum(curve, k_ref, SECOND, e) for e in noise_list])
for e, found_g, found_s in zip(noise_list, opt_g, opt_s):
    assert np.allclose(found_g, grad_rule(e, E3), rtol=0.015)
    assert np.allclose(found_s, second_rule(e, E4), rtol=0.015)


def exponent(values):
    return np.polyfit(np.log(noise_list), np.log(values), 1)[0]


exponents = [exponent(v) for v in (opt_g[:, 0], opt_g[:, 1], opt_s[:, 0], opt_s[:, 1])]
assert np.allclose(exponents, [1 / 3, 2 / 3, 1 / 4, 1 / 2], atol=0.004)

# Price of a step that is wrong by a factor s
eps = 0.5e-6
h1, B1 = grad_rule(eps, E3)
h2, B2 = second_rule(eps, E4)
penalties = []
for s in (0.5, 2.0):
    pg = worst_error(curve, d1(r0), s * h1, GRAD, eps) / B1
    ps = worst_error(curve, k_ref, s * h2, SECOND, eps) / B2
    assert abs(pg / ((s**2 + 2 / s) / 3) - 1) < 0.03
    assert abs(ps / ((s**2 + 1 / s**2) / 2) - 1) < 0.03
    penalties.append((s, pg, ps))

# Second derivative from noisy gradients
eta = 1e-6
h_eta, B_eta = grad_rule(eta, E4)
assert np.allclose(numerical_optimum(d1, k_ref, GRAD, eta), (h_eta, B_eta), rtol=0.015)

# Real rounding errors at many nearby geometries
rng = np.random.default_rng(7)
centres = r0 + rng.uniform(-0.02, 0.02, 20000)


def rounded_curve(r):
    return np.round(curve(r) + e_ref, 6) - e_ref


def rounding_errors(h, stencil, exact):
    return difference(rounded_curve, centres, h, stencil) - exact(centres)


def rms(v):
    return np.sqrt(np.mean(v**2))


table = []
for s in (0.25, 0.5, 1.0, 2.0, 4.0):
    row = [s]
    for h, stencil, exact, high, c_trunc, c_noise in (
            (s * h1, GRAD, d1, d3, 6, 1), (s * h2, SECOND, d2, d4, 12, 4)):
        span = np.linspace(r0 - 0.02 - h, r0 + 0.02 + h, 401)
        strict = h**2 * np.max(np.abs(high(span))) / c_trunc + c_noise * eps / h**stencil[2]
        largest = np.max(np.abs(rounding_errors(h, stencil, exact)))
        assert largest <= strict * (1 + 1e-4)
        row.append(largest)
    table.append(row)
assert 0.85 < table[2][1] / B1 < 1.1 and 0.85 < table[2][2] / B2 < 1.1

sigma = eps / np.sqrt(3)
h1_rms = (3 * sigma / abs(E3))**(1 / 3)
h2_rms = (12 * np.sqrt(6) * sigma / abs(E4))**0.25
rms_g = rms(rounding_errors(h1_rms, GRAD, d1))
rms_s = rms(rounding_errors(h2_rms, SECOND, d2))
rms_g_rule = h1_rms**2 * abs(E3) / np.sqrt(12)
rms_s_rule = h2_rms**2 * abs(E4) / (6 * np.sqrt(2))
assert abs(rms_g / rms_g_rule - 1) < 0.05 and abs(rms_s / rms_s_rule - 1) < 0.05
for s in (0.6, 1.6):
    assert rms(rounding_errors(s * h1_rms, GRAD, d1)) > rms_g
    assert rms(rounding_errors(s * h2_rms, SECOND, d2)) > rms_s


# The algorithm itself, on directly computed and rounded energies
def printed_energy(r):
    return round(float(energy(r)), 6)


W = 0.1
em2, em1, e00, ep1, ep2 = [printed_energy(r0 + j * W) for j in (-2, -1, 0, 1, 2)]
E3_est = (ep2 - 2 * ep1 + 2 * em1 - em2) / (2 * W**3)
E4_est = (ep2 - 4 * ep1 + 6 * e00 - 4 * em1 + em2) / W**4
hg, Bg = grad_rule(eps, E3_est)
hs, Bs = second_rule(eps, E4_est)
assert abs(hg / h1 - 1) < 0.05 and abs(hs / h2 - 1) < 0.05
g_minus, g_plus = printed_energy(r0 - hg), printed_energy(r0 + hg)
s_minus, s_plus = printed_energy(r0 - hs), printed_energy(r0 + hs)
g_est = (g_plus - g_minus) / (2 * hg)
k_est = (s_plus - 2 * e00 + s_minus) / hs**2
assert abs(g_est) < 1.05 * Bg and abs(k_est - k_ref) < 1.05 * Bs
bad = {}
for h in (0.001, 0.3):
    bad[h] = (printed_energy(r0 + h) - 2 * e00 + printed_energy(r0 - h)) / h**2
    assert abs(bad[h] - k_ref) > Bs

print("CH4, RHF/6-31G*, breathing coordinate r")
print(f"minimum r0 = {r0:.5f} bohr")
print(f"reference k = E'' = {k_ref:.5f} hartree/bohr^2")
print(f"reference E3 = {E3:.4f} hartree/bohr^3")
print(f"reference E4 = {E4:.4f} hartree/bohr^4")
print(f"energy noise bound eps = {eps:.1e} hartree")
print(f"wide spacing H = {W} bohr; rounded energies in hartree:")
for j, e in zip((-2, -1, 0, 1, 2), (em2, em1, e00, ep1, ep2)):
    print(f"  E(r0 {j:+d} H) = {e:.6f}")
print(f"estimated E3 = {E3_est:.4f} hartree/bohr^3")
print(f"estimated E4 = {E4_est:.4f} hartree/bohr^4")
print(f"gradient step h1 = {hg:.5f} bohr")
print(f"  E(r0-h1), E(r0+h1) = {g_minus:.6f}, {g_plus:.6f} hartree")
print(f"  gradient found = {g_est:.3e} hartree/bohr (true value 0)")
print(f"  attainable error B1* = {Bg:.3e} hartree/bohr")
print(f"  bond-length uncertainty B1*/k = {Bg / k_est:.2e} bohr")
print(f"second-derivative step h2 = {hs:.5f} bohr")
print(f"  E(r0-h2), E(r0+h2) = {s_minus:.6f}, {s_plus:.6f} hartree")
print(f"  k found = {k_est:.5f} hartree/bohr^2")
print(f"  actual error of k = {k_est - k_ref:.2e} hartree/bohr^2")
print(f"  attainable error B2* = {Bs:.3e} hartree/bohr^2")
print(f"hydrogen mass = {m_H:.3f} electron masses")
print(f"wavenumber found = {wavenumber(k_est):.2f} cm^-1")
print(f"reference wavenumber = {wavenumber(k_ref):.2f} cm^-1")
print(f"wavenumber uncertainty = {wavenumber(k_est) * Bs / (2 * k_est):.2f} cm^-1")
for h, k in bad.items():
    print(f"k with step {h} bohr = {k:.4f} hartree/bohr^2")
print("numerical optima: eps (hartree), h1 (bohr), B1* (hartree/bohr),")
print("                  h2 (bohr), B2* (hartree/bohr^2)")
for e, a, b in zip(noise_list, opt_g, opt_s):
    print(f"  {e:.0e}  {a[0]:.5f}  {a[1]:.3e}  {b[0]:.5f}  {b[1]:.3e}")
print("fitted exponents of h1, B1*, h2, B2*: " + ", ".join(f"{p:.4f}" for p in exponents))
for s, pg, ps in penalties:
    print(f"step times {s}: error ratio gradient {pg:.3f}, second {ps:.3f}")
print("largest rounding-case error, 20000 geometries: step factor,")
print("  gradient (hartree/bohr), second derivative (hartree/bohr^2)")
for s, a, b in table:
    print(f"  {s:.2f}  {a:.3e}  {b:.3e}")
print(f"rounding noise sigma = {sigma:.3e} hartree")
print(f"rms-optimal steps = {h1_rms:.5f}, {h2_rms:.5f} bohr")
print(f"rms gradient error: found {rms_g:.3e}, rule {rms_g_rule:.3e} hartree/bohr")
print(f"rms second error: found {rms_s:.3e}, rule {rms_s_rule:.3e} hartree/bohr^2")
print(f"gradient noise eta = {eta:.1e} hartree/bohr: step {h_eta:.5f} bohr")
print(f"  error of k from gradients = {B_eta:.3e} hartree/bohr^2")
print(f"  wavenumber uncertainty = {wavenumber(k_ref) * B_eta / (2 * k_ref):.3f} cm^-1")
print("all good")
```

Printed output:

```
CH4, RHF/6-31G*, breathing coordinate r
minimum r0 = 2.04793 bohr
reference k = E'' = 1.55616 hartree/bohr^2
reference E3 = -4.3749 hartree/bohr^3
reference E4 = 11.1755 hartree/bohr^4
energy noise bound eps = 5.0e-07 hartree
wide spacing H = 0.1 bohr; rounded energies in hartree:
  E(r0 -2 H) = -40.157044
  E(r0 -1 H) = -40.186281
  E(r0 +0 H) = -40.194841
  E(r0 +1 H) = -40.187745
  E(r0 +2 H) = -40.168883
estimated E3 = -4.4555 hartree/bohr^3
estimated E4 = 11.3100 hartree/bohr^4
gradient step h1 = 0.00696 bohr
  E(r0-h1), E(r0+h1) = -40.194803, -40.194803 hartree
  gradient found = 0.000e+00 hartree/bohr (true value 0)
  attainable error B1* = 1.078e-04 hartree/bohr
  bond-length uncertainty B1*/k = 6.92e-05 bohr
second-derivative step h2 = 0.03817 bohr
  E(r0-h2), E(r0+h2) = -40.193666, -40.193747 hartree
  k found = 1.55762 hartree/bohr^2
  actual error of k = 1.46e-03 hartree/bohr^2
  attainable error B2* = 2.746e-03 hartree/bohr^2
hydrogen mass = 1837.153 electron masses
wavenumber found = 3195.30 cm^-1
reference wavenumber = 3193.80 cm^-1
wavenumber uncertainty = 2.82 cm^-1
k with step 0.001 bohr = 2.0000 hartree/bohr^2
k with step 0.3 bohr = 1.6424 hartree/bohr^2
numerical optima: eps (hartree), h1 (bohr), B1* (hartree/bohr),
                  h2 (bohr), B2* (hartree/bohr^2)
  1e-08  0.00190  7.895e-06  0.01440  3.860e-04
  1e-07  0.00409  3.665e-05  0.02560  1.221e-03
  1e-06  0.00882  1.701e-04  0.04551  3.861e-03
fitted exponents of h1, B1*, h2, B2*: 0.3333, 0.6667, 0.2499, 0.5001
step times 0.5: error ratio gradient 1.417, second 2.125
step times 2.0: error ratio gradient 1.667, second 2.129
largest rounding-case error, 20000 geometries: step factor,
  gradient (hartree/bohr), second derivative (hartree/bohr^2)
  0.25  2.860e-04  2.097e-02
  0.50  1.506e-04  5.500e-03
  1.00  1.081e-04  2.729e-03
  2.00  1.834e-04  6.093e-03
  4.00  6.171e-04  2.336e-02
rounding noise sigma = 2.887e-07 hartree
rms-optimal steps = 0.00583, 0.02952 bohr
rms gradient error: found 4.284e-05, rule 4.290e-05 hartree/bohr
rms second error: found 1.154e-03, rule 1.148e-03 hartree/bohr^2
gradient noise eta = 1.0e-06 hartree/bohr: step 0.00645 bohr
  error of k from gradients = 2.325e-04 hartree/bohr^2
  wavenumber uncertainty = 0.239 cm^-1
all good
```
